# Arctangent Switching Transients from Independent Regions in Ferroelectric Hafnia Films: test program

```python
"""
Result under test: independent regions that switch as steps, with a
Lorentzian density of z = log10(tau/t1), half-width w, give the fraction
    G(x) = 1/2 + arctan(x/w)/pi,   x = log10(t/t1).
tau: switching time of a region; t1: median switching time;
Ps: polarisation, so that complete switching changes it by 2 Ps;
n: exponent of a smooth regional response 1-exp(-(t/tau)^n).
The program also tests limits of the step-like, independent model.
Internal units are SI; material parameters are rough typical values
for a 10 nm hafnium zirconium oxide capacitor.
"""
import numpy as np
from scipy.integrate import quad, cumulative_trapezoid
from scipy.stats import cauchy
from scipy.constants import epsilon_0, k as k_B, e as q_e

LN10 = np.log(10.0)

# Example parameters
Ps = 0.20                 # C/m2
thickness = 10e-9         # m
eps_film = 30.0
field0 = 2.5e8            # V/m
t1 = 1e-6                 # s
w = 0.5                   # decades
n_example = 2
tau0 = 1e-12              # s, attempt time
area = (50e-6)**2         # m2
resistance = 50.0         # ohm
layer = 0.01e-9           # m, sum of electrode layer thickness/permittivity
breakdown = 4e8           # V/m
leakage = 1.0             # A/m2
temperature, hot = 300.0, 358.0


def density(z, width=w):
    return width / (np.pi * (z*z + width*width))


def fraction(x, width=w):
    return 0.5 + np.arctan(x / width) / np.pi


def integrate(function, nodes):
    nodes = sorted(set(nodes))
    return sum(quad(function, a, b, epsabs=1e-11, epsrel=1e-9, limit=200)[0]
               for a, b in zip(nodes[:-1], nodes[1:]))


# Definition: integrate the density over regions that have switched
for x in (-3.0, -0.7, 0.0, 0.4, 2.0):
    direct = integrate(density, [-np.inf, x - 3.0, x])
    assert abs(direct - fraction(x)) < 1e-8

# Count random regions; a ratio of normal variates is Lorentzian
rng = np.random.default_rng(7)
sample = w * rng.standard_normal(400000) / rng.standard_normal(400000)
for x in (-2.0, -0.5, 0.0, 0.5, 2.0):
    assert abs(np.mean(sample < x) - fraction(x)) < 0.004

# Remove regions faster than the attempt time
x_cut = np.log10(tau0 / t1)
early = fraction(x_cut)
kept = sample[sample > x_cut]
for x in (-1.0, 0.0, 1.0):
    cut_formula = (fraction(x) - early) / (1 - early)
    assert abs(np.mean(kept < x) - cut_formula) < 0.004

# Scatter between small devices with 100 regions each
regions = 100
device_fraction = (sample.reshape(-1, regions) < 0).mean(axis=1)
scatter = np.sqrt(0.25 / regions)
assert abs(device_fraction.std() - scatter) < 0.0025


# Smooth regional response
def smooth_fraction(x, n):
    def integrand(z):
        power = min(max(n * (x - z), -300.0), 3.0)
        return density(z) * -np.expm1(-10.0**power)
    nodes = [-np.inf, min(x, 0.0) - 5, x - 1/n, x, x + 2/n,
             x + 8/n, 0.0, max(x, 0.0) + 5, np.inf]
    return integrate(integrand, nodes)


def kernel_moments(n):
    mean = -np.euler_gamma / (n * LN10)
    variance = np.pi**2 / (6 * n**2 * LN10**2)
    return mean, variance


def kernel(u, n):
    a = 10.0**(n * u)
    return n * LN10 * a * np.exp(-a)


mean2, var2 = kernel_moments(n_example)
kernel_nodes = [-10.0, -3.0, -1.0, 0.0, 1.0, 2.0]
mean_q = integrate(lambda u: u * kernel(u, n_example), kernel_nodes)
var_q = integrate(lambda u: (u - mean_q)**2 * kernel(u, n_example),
                  kernel_nodes)
assert abs(mean_q - mean2) < 1e-7 and abs(var_q - var2) < 1e-7

curvature = 3 * np.sqrt(3) / (8 * np.pi * w**2)
fine = np.linspace(-3, 3, 60001)
step = 1e-3
second = (fraction(fine + step) - 2*fraction(fine)
          + fraction(fine - step)) / step**2
assert abs(np.max(np.abs(second)) / curvature - 1) < 1e-4

x_grid = np.linspace(-3, 3, 61)
raw_errors = {}
for n in (2, 20, 200):
    mean, variance = kernel_moments(n)
    values = np.array([smooth_fraction(float(x), n) for x in x_grid])
    raw = np.max(np.abs(values - fraction(x_grid)))
    shifted = np.max(np.abs(values - fraction(x_grid - mean)))
    bound = 0.5 * variance * curvature
    assert shifted <= bound + 1e-7
    assert raw <= abs(mean) / (np.pi*w) + bound + 1e-7
    assert shifted < raw
    raw_errors[n] = raw
    if n == n_example:
        shifted2, bound2 = shifted, bound
assert raw_errors[200] < raw_errors[20] < raw_errors[2]


# Current in linear time: finite differences and stationary points
def rate(y, width):
    W = width * LN10
    return W / (np.pi * t1 * np.exp(y) * (y*y + W*W))


y_grid = np.linspace(-6, 4, 10001)
dy = 1e-4
for width in (0.30, 0.42, 0.45, 0.50):
    change = (fraction((y_grid + dy)/LN10, width)
              - fraction((y_grid - dy)/LN10, width))
    numeric = change / (t1*(np.exp(y_grid + dy) - np.exp(y_grid - dy)))
    assert np.allclose(numeric, rate(y_grid, width), rtol=1e-5)
    is_peak = (numeric[1:-1] > numeric[:-2]) & (numeric[1:-1] > numeric[2:])
    peaks = y_grid[1:-1][is_peak]
    W = width * LN10
    if W < 1:
        assert len(peaks) == 1
        assert abs(peaks[0] - (-1 + np.sqrt(1 - W*W))) < 0.003
    else:
        assert len(peaks) == 0


# Interface feedback, assuming that all regions share one field set by the
# mean polarisation: this field falls as polarisation switches
def field_swing(equivalent_layer):
    return (2*Ps*equivalent_layer
            / (epsilon_0*(thickness + eps_film*equivalent_layer)))


log_barrier = np.log(t1 / tau0)
swing = field_swing(layer)


def median_time(p):
    field = field0 + (0.5 - p) * swing
    return tau0 * np.exp(log_barrier * (field0/field)**2)


log_dose = np.linspace(-14, 12, 26001)
dose = 10.0**log_dose
p_feedback = fraction(log_dose)
local_time = median_time(p_feedback)
time_feedback = local_time[0]*dose[0] + cumulative_trapezoid(
    local_time*dose, log_dose*LN10, initial=0)
log_time_feedback = np.log10(time_feedback)

# Explicit ensemble: accumulate each region's progress in time
count = 2000
offsets = np.clip(w*cauchy.ppf((np.arange(count) + 0.5)/count), -30, 30)
speed = 10.0**(-offsets)
log_times = np.linspace(-13, 2, 6001)
times = 10.0**log_times
progress = speed * times[0] / median_time(0.0)
simulated = np.empty(len(times))
simulated[0] = np.mean(progress >= 1)
for i in range(1, len(times)):
    progress += speed*(times[i] - times[i-1])/median_time(simulated[i-1])
    simulated[i] = np.mean(progress >= 1)
formula = np.interp(log_times, log_time_feedback, p_feedback)
assert np.max(np.abs(simulated - formula)) < 5e-3

x90 = w * np.tan(0.4*np.pi)
x99 = w * np.tan(0.49*np.pi)
assert abs(integrate(density, [-np.inf, -3.0, x90]) - 0.9) < 1e-8
assert abs(integrate(density, [-np.inf, -3.0, x99]) - 0.99) < 1e-8
spread0 = 2*x90
spread_fb = (np.interp(0.9, p_feedback, log_time_feedback)
             - np.interp(0.1, p_feedback, log_time_feedback))
assert spread_fb > spread0
feedback_error = np.max(np.abs(formula - fraction(log_times-np.log10(t1))))

# Other neglected effects
current = 2*Ps*rate(0.0, w)                   # A/m2
capacitance = epsilon_0*eps_film*area/thickness
barrier = k_B*temperature*log_barrier
t1_hot = tau0*np.exp(barrier/(k_B*hot))
gate_swing = field_swing(0.8e-9/3.9)

print("ROUGH INPUTS")
print(f"Ps = {Ps*100:.1f} uC/cm2; full step = {2*Ps*100:.1f} uC/cm2")
print(f"film = {thickness*1e9:.1f} nm; relative permittivity = {eps_film:.0f}")
print(f"field = {field0/1e8:.2f} MV/cm; t1 = {t1*1e6:.1f} us")
print(f"w = {w:.2f} decades; W = {w*LN10:.3f}; n = {n_example}")
print(f"attempt time = {tau0*1e12:.1f} ps")
print(f"capacitor side = {np.sqrt(area)*1e6:.0f} um; R = {resistance:.0f} ohm")
print("TRANSIENT: time, step-like fraction, change, smooth fraction")
for exponent in range(-9, -2):
    x = exponent - np.log10(t1)
    p = fraction(x)
    print(f"1e{exponent} s: {p:.4f}, {200*Ps*p:.2f} uC/cm2, "
          f"{smooth_fraction(x, n_example):.4f}")
print(f"10% time = {t1*10**(-x90)*1e9:.1f} ns")
print(f"90% time = {t1*10**x90*1e6:.1f} us")
print(f"99% time = {t1*10**x99:.2e} s")
print(f"10-90% spread = {spread0:.3f} decades")
print(f"switching current at t1 = {current/1e4:.2f} A/cm2")
print(f"current-peak limit for step-like regions: w < {1/LN10:.4f} decades")
print("SMOOTH REGIONAL SWITCHING")
print(f"kernel mean = {mean2:.4f}; deviation = {np.sqrt(var2):.4f} decades")
print(f"t1 factor from mean shift = {10**mean2:.4f}")
print(f"largest grid error without shift = {raw_errors[2]:.4f}")
print(f"largest grid error after shift = {shifted2:.4f}")
print(f"proved error bound after shift = {bound2:.4f}")
for n in (20, 200):
    print(f"n = {n}: largest grid error without shift = {raw_errors[n]:.5f}")
print("OTHER NEGLECTED EFFECTS")
print(f"fraction before attempt time = {early:.4f}")
print(f"its polarisation change = {200*Ps*early:.2f} uC/cm2")
print(f"electrode layer/permittivity = {layer*1e9:.3f} nm")
print(f"electrode feedback field swing = {swing/1e8:.3f} MV/cm")
print(f"10-90% spread with shared-field feedback = {spread_fb:.3f} decades")
print(f"largest fraction change from feedback = {feedback_error:.3f}")
print(f"0.8 nm SiO2 (permittivity 3.9) swing = {gate_swing/1e8:.2f} MV/cm")
print(f"linear RC time = {resistance*capacitance*1e9:.2f} ns")
print(f"series voltage drop at t1 = {current*area*resistance*1e3:.1f} mV")
print(f"linear dielectric charge = {epsilon_0*eps_film*field0*100:.2f} uC/cm2")
print(f"assumed leakage = {leakage/1e4:.1e} A/cm2")
print(f"leakage charge in 1 ms = {leakage*1e-3*100:.2f} uC/cm2")
print(f"assumed breakdown field = {breakdown/1e8:.1f} MV/cm")
print(f"applied/breakdown field = {field0/breakdown:.3f}")
print(f"barrier from t1 at {temperature:.0f} K = {barrier/q_e:.3f} eV")
print(f"t1 at {hot:.0f} K, same barrier = {t1_hot*1e6:.3f} us")
print(f"scatter at half switching, {regions} regions = {scatter:.3f}")
print("OK")
```

Output:

```
ROUGH INPUTS
Ps = 20.0 uC/cm2; full step = 40.0 uC/cm2
film = 10.0 nm; relative permittivity = 30
field = 2.50 MV/cm; t1 = 1.0 us
w = 0.50 decades; W = 1.151; n = 2
attempt time = 1.0 ps
capacitor side = 50 um; R = 50 ohm
TRANSIENT: time, step-like fraction, change, smooth fraction
1e-9 s: 0.0526, 2.10 uC/cm2, 0.0554
1e-8 s: 0.0780, 3.12 uC/cm2, 0.0851
1e-7 s: 0.1476, 5.90 uC/cm2, 0.1788
1e-6 s: 0.5000, 20.00 uC/cm2, 0.5596
1e-5 s: 0.8524, 34.10 uC/cm2, 0.8614
1e-4 s: 0.9220, 36.88 uC/cm2, 0.9254
1e-3 s: 0.9474, 37.90 uC/cm2, 0.9491
10% time = 28.9 ns
90% time = 34.6 us
99% time = 8.13e+09 s
10-90% spread = 3.078 decades
switching current at t1 = 11.06 A/cm2
current-peak limit for step-like regions: w < 0.4343 decades
SMOOTH REGIONAL SWITCHING
kernel mean = -0.1253; deviation = 0.2785 decades
t1 factor from mean shift = 0.7493
largest grid error without shift = 0.0760
largest grid error after shift = 0.0249
proved error bound after shift = 0.0321
n = 20: largest grid error without shift = 0.00793
n = 200: largest grid error without shift = 0.00080
OTHER NEGLECTED EFFECTS
fraction before attempt time = 0.0265
its polarisation change = 1.06 uC/cm2
electrode layer/permittivity = 0.010 nm
electrode feedback field swing = 0.439 MV/cm
10-90% spread with shared-field feedback = 4.707 decades
largest fraction change from feedback = 0.186
0.8 nm SiO2 (permittivity 3.9) swing = 5.74 MV/cm
linear RC time = 3.32 ns
series voltage drop at t1 = 13.8 mV
linear dielectric charge = 6.64 uC/cm2
assumed leakage = 1.0e-04 A/cm2
leakage charge in 1 ms = 0.10 uC/cm2
assumed breakdown field = 4.0 MV/cm
applied/breakdown field = 0.625
barrier from t1 at 300 K = 0.357 eV
t1 at 358 K, same barrier = 0.107 us
scatter at half switching, 100 regions = 0.050
OK
```
